# High-density correlation of the two-dimensional electron gas and its Attaccalite parametrization

**Q.** In three dimensions the correlation energy per electron diverges as $\ln r_s$ at high density. Why should a two-dimensional gas behave differently?

**A.** Second-order perturbation theory already shows the difference. Take an unpolarized, strictly two-dimensional gas with repulsion $1/r$ and a neutralizing background. In Hartree atomic units

$$n=\frac1{\pi r_s^2}=\frac{k_F^2}{2\pi},\qquad k_F=\frac{\sqrt2}{r_s},\qquad v_q=\frac{2\pi}{q}.$$

Correlation energy means the total minus the Hartree-Fock energy of the paramagnetic plane-wave determinant. Two electrons in $k,p$ scatter to the empty states $a=k+q$, $b=p-q$. With $Q=a-p$, the energy denominator is

$$\tfrac12(k^2+p^2-a^2-b^2)=-q\cdot(k+q-p)=-q\cdot Q .$$

The direct term has four spin choices. The exchange term has two, and the opposite sign. With the common factor $1/2$,

$$\varepsilon_2=\frac1n\int\!\frac{d^2k\,d^2q\,d^2Q}{(2\pi)^6}\,F\,\frac{-2v_q^2+v_qv_Q}{q\cdot Q},$$

where $F=n_kn_p(1-n_a)(1-n_b)$. Measuring momenta in $k_F$ gives $k_F^6$ from the measure, $k_F^{-2}$ from the two interactions, $k_F^{-2}$ from the denominator and $k_F^{-2}$ from $1/n$. All powers cancel, so $\varepsilon_2$ is a pure number if the integral converges.

The danger is small $q$ in the direct term. Each particle-hole pair needs a state within about $q$ of the Fermi surface. Two pairs give $q^2$, and the denominator gives $1/q$. In three dimensions $v_q^2\sim q^{-4}$, and $\int q^2dq\,q^{-4}q$ diverges logarithmically. Here $v_q^2\sim q^{-2}$, and $\int q\,dq\,q^{-2}q=\int dq$ converges.

**Q.** That is power counting. Can you evaluate the direct term?

**A.** Yes, by separating the two pairs. Let $\Delta_1,\Delta_2>0$ be their excitation energies, so $q\cdot Q=\Delta_1+\Delta_2$. Since $2\Delta/(\Delta^2+\omega^2)$ is the Fourier transform of $e^{-\Delta|t|}$,

$$\int\frac{d\omega}{2\pi}\frac{2\Delta_1}{\Delta_1^2+\omega^2}\frac{2\Delta_2}{\Delta_2^2+\omega^2}=\int dt\,e^{-(\Delta_1+\Delta_2)|t|}=\frac2{\Delta_1+\Delta_2}.$$

Define the positive response

$$\chi=2\int\frac{d^2k}{(2\pi)^2}\,n_k\,\frac{2\Delta}{\Delta^2+\omega^2},\qquad \Delta=k\cdot q+\frac{q^2}2 .$$

The factor $1-n_{k+q}$ may be dropped: the removed part is odd under $k\to-k-q$. The direct energy per area is then $-\frac14\int\frac{d^2q}{(2\pi)^2}\frac{d\omega}{2\pi}v_q^2\chi^2$.

Put $q=k_Fx$, $\omega=k_F^2xu$, $\chi=R/\pi$ and $\lambda=2/k_F=\sqrt2\,r_s$. Then $v_q\chi=\lambda R/x$, and since $k_F^2\lambda^2=4$,

$$\varepsilon_{2d}=-\frac{k_F^2\lambda^2}{8\pi}\int_0^\infty\!dx\int_{-\infty}^{\infty}\!du\,R^2=-\frac1{2\pi}\int\!dx\,du\,R^2 .$$

**Q.** And what is $R$?

**A.** Let $z=x/2+iu$. Integrating over the unit disk at fixed $k_x=t$ gives

$$R=\frac2{\pi x}\,\mathrm{Re}\int_{-1}^1\frac{\sqrt{1-t^2}}{z+t}\,dt .$$

Set $t=\cos\vartheta$ and $z=(w+1/w)/2$ with $|w|>1$. Then

$$\frac1{z+\cos\vartheta}=\frac{2}{w-1/w}\Big[1+2\sum_{j\ge1}(-w)^{-j}\cos j\vartheta\Big].$$

Against $\sin^2\vartheta=(1-\cos2\vartheta)/2$ the bracket gives $\frac\pi2(1-w^{-2})$, so the integral is $\pi/w=\pi(z-\sqrt{z^2-1})$. Hence

$$R=1-\frac{\mathrm{Re}\sqrt{z^2-1}}{\mathrm{Re}\,z}.$$

Now write $z=\cosh(\xi+i\eta)$, with $\xi>0$ and $|\eta|<\pi/2$. The real parts are $\cosh\xi\cos\eta$ for $z$ and $\sinh\xi\cos\eta$ for the root, so $R=1-\tanh\xi$. The area element is $dx\,du=2(\sinh^2\xi+\sin^2\eta)\,d\xi\,d\eta$, and its $\eta$ integral is $\pi\cosh2\xi\,d\xi$. With $t=\tanh\xi$,

$$\int dx\,du\,R^2=\pi\int_0^1\frac{1+t^2}{(1+t)^2}dt
=\pi\int_0^1\Big[1-\frac2{1+t}+\frac2{(1+t)^2}\Big]dt=2\pi(1-\ln2).$$

Therefore $\varepsilon_{2d}=\ln2-1=-0.306853$ hartree.

The convergence can also be seen directly. For $x\to0$, $R=1-|u|/\sqrt{1+u^2}$, and $u=\cot\vartheta$ gives

$$\int R^2du=2\int_0^{\pi/2}\frac{1-\cos\vartheta}{1+\cos\vartheta}d\vartheta=4-\pi .$$

This is finite, so the $x$ integral has no logarithm at its lower end.

**Q.** The exchange term has a more awkward domain. Must it be left as a number from quadrature?

**A.** No. In units $k_F=1$ it is $I/(8\pi^3)$, with

$$I=\int d^2k\,d^2q\,d^2Q\,\frac{F}{|q||Q|\,q\cdot Q}.$$

Restrict $|q|,|Q|>\delta$, take principal values at $q\cdot Q=0$, and let $\delta\to0$ at the end. This permits expanding $(1-n_a)(1-n_b)=1-n_a-n_b+n_an_b$.

The four-occupation term vanishes: exchanging $k\leftrightarrow a$, $p\leftrightarrow b$ sends $q\to-q$, leaves $Q$ unchanged, and reverses the integrand. Exchanging $a\leftrightarrow b$ sends $q\to-Q$, $Q\to-q$, so the terms in $n_a$ and $n_b$ are equal. Thus $I=T_1-2T_2$, where $T_1$ carries $n_kn_p$ and $T_2$ carries $n_kn_pn_a$.

**Q.** In $T_1$ nothing restricts $a$, and the kernel changes sign. Does it not vanish?

**A.** The region where $q$ and $Q$ are both small leaves a finite remainder. At fixed $q,Q$ the $k$ integral is the overlap area $S(|q-Q|)$ of two unit disks, with $S(0)=\pi$. Let $\phi$ be the angle between $q$ and $Q$, and put $|q|=\rho e^y$, $|Q|=\rho e^{-y}$. Then

$$T_1=2\pi\oint\frac{d\phi}{\cos\phi}\int dy\int\frac{2\,d\rho}\rho\,S(\rho w),\qquad w^2=2(\cosh2y-\cos\phi).$$

The lower limit is $\rho=\delta e^{|y|}$. Substituting $r=\rho w$ shows that the $\rho$ integral of $S/\rho$ is $-\pi\ln w$ plus terms independent of $\phi$, as $\delta\to0$. Those terms drop out because the principal value of $\oint d\phi/\cos\phi$ is zero. The part of $\ln w$ odd in $\cos\phi$ decays as $e^{-2|y|}$, so large $|y|$ causes no trouble. Keeping that odd part,

$$T_1=-\pi^2\oint\frac{d\phi}{\cos\phi}J(\phi),\qquad J=\int_{-\infty}^{\infty}dy\,\ln\frac{\cosh2y-\cos\phi}{\cosh2y+\cos\phi}.$$

The substitution $s=\tanh y$ gives, for $0<\phi<\pi$,

$$\int\frac{dy}{\cosh2y+\cos\phi}=\int_{-1}^1\frac{ds}{2\cos^2\frac\phi2+2s^2\sin^2\frac\phi2}=\frac{\phi}{\sin\phi}.$$

Replacing $\phi$ by $\pi-\phi$ gives the companion integral. Hence $J'=\phi+(\pi-\phi)=\pi$. Since $J(\pi/2)=0$, $J=\pi(\phi-\pi/2)$. The two halves of the circle contribute equally, and $\phi=\pi/2+x$ yields

$$T_1=2\pi^3\int_{-\pi/2}^{\pi/2}\frac{x}{\sin x}dx=8\pi^3G .$$

Here $G=\sum_m(-1)^m/(2m+1)^2$ is Catalan's constant, with $m$ starting at zero. It appears because $s=\tan(x/2)$ turns $\int_0^{\pi/2}x\,dx/\sin x$ into $2\int_0^1(\arctan s/s)\,ds=2G$.

**Q.** Then $T_2$ must hold the remaining geometry of the disk.

**A.** It does. Fix $a$ at distance $a$ from the centre and let $\theta,\theta'$ be the directions from $a$ towards $k$ and $p$. The radial integrals are $\ln L-\ln\delta$, where $L(\theta)$ is the distance to the circle:

$$L=-a\cos\theta+\sqrt{1-a^2\sin^2\theta},\qquad
\ln L=\tfrac12\ln(1-a^2)-f,$$

$$f=\operatorname{arsinh}\frac{a\cos\theta}{\sqrt{1-a^2}}.$$

Terms independent of either angle vanish against $1/\cos(\theta-\theta')$. The edge layer of width $\delta$ contributes nothing in the limit. Expand $f=\sum_Mo_M(a)\cos M\theta$, with $M=2m+1$. From $\cos(M+2)\phi+\cos M\phi=2\cos\phi\cos(M+1)\phi$, the principal value of $\oint\cos M\phi\,d\phi/\cos\phi$ alternates in sign, starting at $2\pi$. So $1/\cos\phi$ acts as $2\sum_m(-1)^m\cos M\phi$. Each double angular integral gives $\pi^2o_M^2$, and

$$T_2=4\pi^3\sum_m(-1)^m\int_0^1a\,o_M^2\,da .$$

**Q.** The $o_M$ look like elliptic integrals. How are their squares integrated?

**A.** With a differential equation, without needing the functions. Let $D=\sqrt{1-a^2\sin^2\theta}$. Differentiation gives

$$a(1-a^2)\partial_af=\frac{a\cos\theta}{D},\qquad
\partial_a\frac{a\cos\theta}{D}=\frac{\cos\theta}{D^3},\qquad
\partial_\theta^2f=-\frac{a\cos\theta}{D^3}.$$

Thus $P=a(1-a^2)o_M'$ obeys $P'=M^2o_M/a$. Multiply by $P$:

$$\tfrac12(P^2)'=\tfrac12M^2(1-a^2)(o_M^2)' .$$

Integrate from 0 to 1, the right side by parts. At $a=0$ both $P$ and $o_M$ vanish. At $a=1$, $o_M$ grows only logarithmically, so $(1-a^2)o_M^2\to0$. What remains is $P(1)^2=2M^2\int_0^1a\,o_M^2da$.

At $a=1$ the function $a\cos\theta/D$ becomes the sign of $\cos\theta$, whose coefficient is $P(1)=4(-1)^m/(\pi M)$. Consequently

$$\int_0^1a\,o_M^2\,da=\frac8{\pi^2M^4},\qquad T_2=32\pi\,\beta(4),\qquad \beta(4)=\sum_m\frac{(-1)^m}{(2m+1)^4}.$$

**Q.** So what is the high-density limit?

**A.** The exchange part is $(T_1-2T_2)/(8\pi^3)=G-8\beta(4)/\pi^2$. Numerically it is $0.9159656-0.8016083=0.114357$ hartree. Adding the direct part,

$$\varepsilon_0=\ln2-1+G-\frac8{\pi^2}\beta(4)=-0.1924955\ \text{hartree}=-5.2381\ \text{eV}.$$

Exchange reduces the magnitude because electrons of equal spin already avoid one another. Sampling the original Fermi-disk domain, without any of these transformations, gives $-0.3070\pm0.0003$ and $0.11434\pm0.00001$ hartree for the two parts. The uncertainties are standard errors estimated from four runs; the differences from the formulas lie well within the tests' tolerances of $0.005$ and $0.001$ hartree.

A finite limit does not mean that correlation dominates at high density. The kinetic energy per electron is $k_F^2/4=1/(2r_s^2)$, which grows without bound.

**Q.** If the second order is finite, why is the next correction not simply proportional to $r_s$?

**A.** Because the third-order ring diagram diverges. In the ring approximation, at coupling $g$, the response is $\chi/(1+gv_q\chi)$. Integrating the change in interaction energy over $0<g<1$ gives $\frac12[\ln(1+v_q\chi)-v_q\chi]$ per momentum and frequency. Per electron,

$$\varepsilon_{\rm ring}=\frac{k_F^2}{4\pi}\int_0^\infty x^2dx\int_{-\infty}^{\infty}du\Big[\ln\Big(1+\frac{\lambda R}x\Big)-\frac{\lambda R}x\Big].$$

The quadratic term reproduces $\varepsilon_{2d}$. The cubic term is

$$\frac{k_F^2\lambda^3}{12\pi}\int\frac{dx}x\int du\,R^3
=\frac{\lambda}{3\pi}\int\frac{dx}x\int du\,R^3 .$$

At small $x$, again with $u=\cot\vartheta$,

$$\int R^3du=2\int_0^{\pi/2}\Big[\cos\vartheta-3+\frac4{1+\cos\vartheta}\Big]d\vartheta=10-3\pi .$$

The full logarithm removes the divergence. For $x\ll1$, set $x=\lambda s$: the remainder after second order is $\lambda$ times an integral over $s$ whose integrand falls as $1/s$ at large $s$. The logarithmic range therefore runs from $x\sim\lambda$, where screening sets in, to $x\sim1$. Its length is $-\ln r_s+O(1)$, so

$$\varepsilon_c=\varepsilon_0-B\,r_s\ln r_s+O(r_s),\qquad
B=\sqrt2\Big(\frac{10}{3\pi}-1\Big)=0.0863136 .$$

$B$ is in hartree per bohr. The correction is positive for small $r_s$ because $\ln r_s<0$: screening weakens the long-wavelength part of the negative second-order energy.

The complete ring integral tests this coefficient. Its remainder beyond second order, divided by $r_s$, is $1.066707$ at $r_s=10^{-5}$ and $1.265452$ at $10^{-6}$. The difference divided by $\ln10$ is $0.08631$, in agreement with $B$.

**Q.** You kept only rings. Another third-order diagram could add to $B$.

**A.** The dangerous candidate has two lines with the same small $q$ and one interaction inside a bubble. The exchange self-energy has a logarithmically singular slope at the Fermi surface, so this bubble needs care. For small $q$ at fixed $u$, a field displaces the Fermi circle in proportion to $s(\theta)=\cos\theta/(\cos\theta-iu)$. To first order, exchange changes both the velocity and the force from neighbouring displaced electrons. Up to a factor, the corrected bubble is

$$\oint\!\oint\frac{d\theta\,d\theta'}{|2\sin\frac{\theta-\theta'}2|}\big[\cos(\theta-\theta')s^2-ss'\big],$$

with $s'=s(\theta')$. Symmetrizing the bracket gives

$$\tfrac12(s-s')^2-\tfrac12[1-\cos(\theta-\theta')](s^2+s'^2).$$

This vanishes quadratically at $\theta=\theta'$, so the self-energy logarithm cancels against the vertex part. At $u=0.3$, doubling the angular grid changes the self-energy part alone by $3.91$, but the sum by only $2\times10^{-5}$.

As $u\to0$, the rapidly varying region has width $u$ and contributes at most order $u|\ln u|$. At large $u$ the expression decays. The remaining integral is thus $\int q\,dq\,q^{-2}q$, which converges and gives $O(r_s)$.

For third-order diagrams without a repeated small-momentum line, I rely on power counting: each integrable singularity $1/q$ meets a measure $q\,dq$. This is a perturbative argument, not a rigorous proof of the expansion. The full $O(r_s)$ coefficient is not obtained here.

**Q.** How does the Attaccalite parametrization contain these two terms?

**A.** At polarization $\zeta$ it has the form

$$\varepsilon_c=(e^{-\beta r_s}-1)\varepsilon_x^{(6)}+\alpha_0+\alpha_1\zeta^2+\alpha_2\zeta^4 .$$

This $\beta$ is a fitted parameter, unrelated to $\beta(4)$. The quantity $\varepsilon_x^{(6)}$ is the exchange energy minus its expansion through $\zeta^4$, so it vanishes at $\zeta=0$. Only $\alpha_0$ remains:

$$\alpha_0=A_0+(B_0r_s+C_0r_s^2+D_0r_s^3)\ln\Big(1+\frac1d\Big),$$

$$d=E_0r_s+F_0r_s^{3/2}+G_0r_s^2+H_0r_s^3,\qquad D_0=-A_0H_0 .$$

The coefficients, in atomic units, are $A_0=-0.1925$, $B_0=0.0863136$, $C_0=0.0572384$, $E_0=1.0022$, $F_0=-0.02069$, $G_0=0.33997$ and $H_0=0.01747$. The numerical check below uses the less accurate values $C_0=0.057234$ and $G_0=0.340$. Even so, the formula agrees with the library implementation, which supplies the tabulated energies, to $1.4\times10^{-5}$ hartree at six test densities between $r_s=0.01$ and $5$; the gap comes from those two coefficients.

For small $r_s$, $\ln(1+1/d)=-\ln d+\ln(1+d)$, and hence

$$\alpha_0=A_0-B_0r_s\ln r_s-B_0\ln E_0\,r_s-\frac{B_0F_0}{E_0}r_s^{3/2}-C_0r_s^2\ln r_s+O(r_s^2).$$

The logarithm is multiplied by at least one power of $r_s$, so there is no bare $\ln r_s$. $A_0$ is $\varepsilon_0$ rounded to four decimals, and $B_0$ is $B$. Solving for the coefficients from values of the implemented functional between $r_s=10^{-8}$ and $10^{-5}$ gives a bare-log coefficient of $4\times10^{-13}$ hartree, a constant of $-0.1925000$ and $B=0.086308$.

**Q.** Does the same expression remain sensible at low density?

**A.** At large $r_s$, $\ln(1+1/d)\approx1/d$. The ratio of leading cubic terms is $D_0/H_0=-A_0$, which cancels the constant. The next term is

$$\alpha_0\simeq\frac{C_0+A_0G_0}{H_0r_s}\approx-\frac{0.47}{r_s}.$$

Correlation therefore vanishes in the dilute limit. The choice of $D_0$ reconciles a finite high-density constant with this decay.

**Q.** At what density may I use the two-term expansion itself?

**A.** Take a model gas with $r_s=0.1$ bohr, or $n=31.83$ bohr$^{-2}$. The correction is $0.0863136\times0.1\times2.302585=0.019874$ hartree, so

$$-0.192496+0.019874=-0.172621\ \text{hartree}$$

after rounding from unrounded values. Three other densities are treated in the same way:

| $r_s$ (bohr) | two terms (hartree) | Attaccalite (hartree) |
|---|---:|---:|
| 0.001 | −0.191899 | −0.191903 |
| 0.01 | −0.188521 | −0.188493 |
| 0.1 | −0.172621 | −0.170668 |
| 0.5 | −0.162581 | −0.134549 |

At $r_s=0.001$ the gap of $-4\times10^{-6}$ hartree is essentially the rounding of $A_0$. At $0.1$ it is $0.00195$ hartree, or 1.1% of the Attaccalite magnitude. The term $-C_0r_s^2\ln r_s$ supplies $0.00132$ hartree of it. At $0.5$ the gap is 21%.

The expansion also signals its own failure: $-r_s\ln r_s$ peaks at $r_s=1/e\approx0.37$ and returns to zero at $r_s=1$. These gaps measure agreement with a parametrization, not error against the true energy. The parametrization contains both terms by construction, and its linear coefficient $-B_0\ln E_0$ is only $-0.00019$. The rings alone give a much larger one: $1.066707-B\ln10^5=0.073$ hartree per bohr, or about $0.0007$ hartree at $r_s=0.01$ and $0.007$ at $0.1$. The other $O(r_s)$ diagrams, not computed here, may offset part of this, so the table can understate the error of the two-term form.

**Q.** Could a real electron layer be compressed until it reaches this limit?

**A.** Not at fixed thickness $t$. The interaction $2\pi/q$ requires $qt\ll1$, while the momenta that determine $\varepsilon_0$ are of order $k_F=\sqrt2/r_s$. As $r_s\to0$, that condition fails, and in practice it fails early. For the lowest subband of an infinite square well, the softened interaction reduces the direct second-order term to $0.77$ of its ideal value at $k_Ft=0.5$ and to $0.63$ at $k_Ft=1$; a second subband fills above $k_Ft=\sqrt3\,\pi$. In a semiconductor, bohr and hartree must also be replaced by effective units. For GaAs ($m^*=0.067$, $\epsilon=12.9$) these are about $10$ nm and $11$ meV, so $\varepsilon_0\approx-2.1$ meV rather than $-5.2$ eV. A $10$ nm well then has $k_Ft\approx1.4$ at $r_s=1$ and $14$ at $r_s=0.1$. The constant belongs to the strictly two-dimensional model, and the value derived here to its unpolarized state.

The numerical output below gives the remaining checks.

## Computed results

```
Catalan constant G = 0.9159656
beta(4) = 0.9889446
direct second order, formula = -0.306853 hartree
direct, frequency quadrature = -0.306853 hartree
direct, Fermi-disk sampling = -0.30701 +- 0.00030 hartree
exchange second order, formula = 0.114357 hartree
exchange, Fermi-disk sampling = 0.11434 +- 0.00001 hartree
scale integral (should be G) = 0.915966
mode M=1: integral 0.8105699, formula 0.8105695
mode M=3: integral 0.0100071, formula 0.0100070
mode M=5: integral 0.0012969, formula 0.0012969
high-density limit e0 = -0.1924955 hartree = -5.2381 eV
integral of R^2 over u at x->0 = 0.858407; 4-pi = 0.858407
integral of R^3 over u at x->0 = 0.575222; 10-3pi = 0.575222
B, formula = 0.0863136 hartree/bohr
ring remainder/rs at rs=1e-5 bohr = 1.066707 hartree/bohr
ring remainder/rs at rs=1e-6 bohr = 1.265452 hartree/bohr
B from full ring sum = 0.086313 hartree/bohr
bubble u=0.3: self-energy growth on grid doubling = 3.91123
bubble u=0.3: growth of self-energy+vertex = 2.2e-05
bubble u=0.3: finite self-energy+vertex = -12.5568
A0=-0.1925, B0=0.0863136, C0=0.057234, D0=0.00336297 (atomic units)
E0=1.0022, F0=-0.02069, G0=0.34, H0=0.01747 (atomic units)
largest alpha0-libxc gap, rs 0.01 to 5 = 1.4e-05 hartree
libxc coefficient of bare ln rs = 4.3e-13 hartree
libxc constant = -0.1925000 hartree
libxc B = 0.086308 hartree/bohr
linear coefficient -B0 ln E0 = -0.000190 hartree/bohr
rs (bohr), density (bohr^-2), two-term, Attaccalite, gap (hartree)
0.001  318309.8862  -0.191899  -0.191903  -0.000004
0.010  3183.0989  -0.188521  -0.188493  0.000027
0.100  31.8310  -0.172621  -0.170668  0.001953
0.500  1.2732  -0.162581  -0.134549  0.028032
```
